# Choosing displacement directions for force constants from finite displacements: verification in Python

```python
# RESULT UNDER TEST
# Forces after displacing one atom k by u are F_i = -Phi_ik u. The site group G
# of atom k (orthogonal matrices R) turns one run into runs for all R u.
# U: matrix whose columns are the rotated displacements; P_i: rotated forces.
#   Phi_ik = -P_i pinv(U), valid if and only if rank U = 3.
# Least number of displacements: 3, 2 or 1 when c = mean over G of (tr R)^2
# is 9, 5 or at most 3.
# With S = U U^T, force noise sigma and H_i the subgroup of G fixing atom i:
#   mean |error of Phi_ik|^2 = sigma^2 sum_{h in H_i} tr(R_h) tr(S^-1 R_h).
# For trivial H_i the rms error is A times its optimum, with kappa = cond U:
#   (kappa + 1/kappa + 1)/3 <= A <= sqrt(5 + 2 kappa^2 + 2/kappa^2)/3.
# Hartree atomic units throughout.
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)


def orbit_matrix(rotations, displacements):
    return np.array([R @ u for u in displacements for R in rotations]).T


def condition_and_amplification(U):
    lam = np.linalg.eigvalsh(U @ U.T)
    return np.sqrt(lam[-1] / lam[0]), np.sqrt(lam.sum() * (1 / lam).sum()) / 3


def amplification_bounds(kappa):
    low = (kappa + 1 / kappa + 1) / 3
    high = np.sqrt(5 + 2 * kappa**2 + 2 / kappa**2) / 3
    return low, high


def character_norm(rotations):
    return int(round(np.mean([np.trace(R)**2 for R in rotations])))


def displacement_count(rotations):
    return {9: 3, 5: 2}.get(character_norm(rotations), 1)


def optimal_directions(rotations):
    # Axes adapted to the irreps: eigenvectors of a group-averaged matrix.
    trial = rng.normal(size=(3, 3))
    trial = trial + trial.T
    averaged = np.mean([R @ trial @ R.T for R in rotations], axis=0)
    axes = np.linalg.eigh(averaged)[1].T
    count = displacement_count(rotations)
    if count == 3:
        return axes
    if count == 1:
        return np.array([axes.sum(axis=0) / np.sqrt(3)])
    signs = np.array([[e @ R @ e for R in rotations] for e in axes])
    for k in range(3):
        p, q = [j for j in range(3) if j != k]
        if np.allclose(signs[p], signs[q], atol=1e-6):
            return np.array([np.sqrt(2 / 3) * axes[p] + np.sqrt(1 / 3) * axes[k],
                             np.sqrt(2 / 3) * axes[q] + np.sqrt(1 / 3) * axes[k]])
    raise RuntimeError("no repeated irrep found")


# ---------- all 32 crystallographic point groups, randomly oriented ----------
def turn(axis, order):
    axis = np.array(axis, float)
    angle = 2 * np.pi / order
    return Rotation.from_rotvec(angle * axis / np.linalg.norm(axis)).as_matrix()


def close_group(generators):
    elements = [np.eye(3)]
    for element in elements:          # the list grows until it is closed
        for g in generators:
            new = g @ element
            if np.abs(np.array(elements) - new).max(axis=(1, 2)).min() > 1e-6:
                elements.append(new)
    return elements


z = [0, 0, 1]
c2, c3, c4, c6 = [turn(z, m) for m in (2, 3, 4, 6)]
c2x, c3d = turn([1, 0, 0], 2), turn([1, 1, 1], 3)
inv, mz, mx, s4 = -np.eye(3), np.diag([1., 1, -1]), np.diag([-1., 1, 1]), -c4
point_groups = {
    "C1": [], "Ci": [inv], "C2": [c2], "Cs": [mz], "C2h": [c2, inv],
    "D2": [c2, c2x], "C2v": [c2, mx], "D2h": [c2, c2x, inv],
    "C4": [c4], "S4": [s4], "C4h": [c4, inv], "D4": [c4, c2x],
    "C4v": [c4, mx], "D2d": [s4, c2x], "D4h": [c4, c2x, inv],
    "C3": [c3], "S6": [c3, inv], "D3": [c3, c2x], "C3v": [c3, mx],
    "D3d": [c3, c2x, inv], "C6": [c6], "C3h": [c3, mz], "C6h": [c6, inv],
    "D6": [c6, c2x], "C6v": [c6, mx], "D3h": [c3, mz, c2x],
    "D6h": [c6, c2x, inv], "T": [c2, c3d], "Th": [c2, c3d, inv],
    "O": [c4, c3d], "Td": [s4, c3d], "Oh": [c4, c3d, inv]}
assert len(point_groups) == 32
needed = {1: [], 2: [], 3: []}
for name, generators in point_groups.items():
    Q = Rotation.random(random_state=int(rng.integers(10**6))).as_matrix()
    group = [Q @ R @ Q.T for R in close_group(generators)]
    for found in (1, 2, 3):           # generic directions give the largest rank
        generic = rng.normal(size=(found, 3))
        if np.linalg.matrix_rank(orbit_matrix(group, generic), tol=1e-7) == 3:
            break
    assert found == displacement_count(group), name
    needed[found].append(name)
    best = orbit_matrix(group, optimal_directions(group))
    assert abs(np.linalg.cond(best) - 1) < 1e-6, name
    trace_inverse = np.trace(np.linalg.inv(best @ best.T))
    assert np.isclose(trace_inverse, 9 / (len(group) * found)), name
    for _ in range(30):
        U = orbit_matrix(group, rng.normal(size=(found, 3)))
        kappa, factor = condition_and_amplification(U)
        low, high = amplification_bounds(kappa)
        assert low * (1 - 1e-6) <= factor <= high * (1 + 1e-6), name

# ---------- model AX2 crystal: springs harmonic in the bond length ----------
a, c, x = 9.0, 6.0, 0.3
k_AX, k_XX, cutoff = 0.10, 0.02, 5.7
basis = np.array([[0, 0, 0], [.5, .5, .5], [x, x, 0], [-x, -x, 0],
                  [.5 + x, .5 - x, .5], [.5 - x, .5 + x, .5]])
shifts = np.array(list(itertools.product(range(2), repeat=3)))
positions = np.concatenate([(basis + s) * [a, a, c] for s in shifts])
species = np.tile([0, 0, 1, 1, 1, 1], len(shifts))
cell = 2 * np.array([a, a, c])
N = len(positions)


def wrap(d):
    return d - cell * np.round(d / cell)


separation = wrap(positions[None] - positions[:, None])
distance = np.linalg.norm(separation, axis=2)
assert cutoff < cell.min() / 2
kind = species[:, None] + species[None]
stiffness = np.where(kind == 1, k_AX, np.where(kind == 2, k_XX, 0.0))
stiffness = stiffness * ((distance > 1e-6) & (distance < cutoff))


def energy(u):
    length = np.linalg.norm(separation + u[None] - u[:, None], axis=2)
    return 0.25 * np.sum(stiffness * (length - distance)**2)


def forces(u):
    vector = separation + u[None] - u[:, None]
    length = np.linalg.norm(vector, axis=2)
    safe = np.where(length > 1e-9, length, 1.0)
    tension = stiffness * (length - distance) / safe
    return np.einsum("ij,ijk->ik", tension, vector)


def single(atom, u):
    field = np.zeros((N, 3))
    field[atom] = u
    return field


assert np.abs(forces(np.zeros((N, 3)))).max() < 1e-14
start = 0.05 * rng.normal(size=(N, 3))
for atom, axis in ((0, 1), (2, 2), (17, 0)):
    step = single(atom, 1e-4 * np.eye(3)[axis])
    slope = (energy(start + step) - energy(start - step)) / 2e-4
    assert abs(slope + forces(start)[atom, axis]) < 1e-8

# Reference force constants: finite differences along every coordinate.
h = 2e-4
reference = np.zeros((N, N, 3, 3))
for atom in range(N):
    for axis in range(3):
        step = single(atom, h * np.eye(3)[axis])
        reference[:, atom, :, axis] = -(forces(step) - forces(-step)) / (2 * h)

# ---------- symmetry search ----------
candidates = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product([1., -1.], repeat=3):
        R = np.diag(signs) @ np.eye(3)[list(order)]
        if np.allclose(np.abs(R) @ cell, cell):
            candidates.append(R)


def atom_map(R, source, target):
    moved = (positions - positions[source]) @ R.T + positions[target]
    gap = np.linalg.norm(wrap(moved[:, None] - positions[None]), axis=2)
    image = gap.argmin(axis=1)
    good = gap.min(axis=1).max() < 1e-6 and np.all(species[image] == species)
    return image if good else None


def operations_between(source, target):
    pairs = [(R, atom_map(R, source, target)) for R in candidates]
    return [(R, image) for R, image in pairs if image is not None]


representatives, carrier = [], {}
for atom in range(N):
    for rep in representatives:
        found_ops = operations_between(rep, atom)
        if found_ops:
            carrier[atom] = (rep, *found_ops[0])
            break
    else:
        representatives.append(atom)
        carrier[atom] = (atom, np.eye(3), np.arange(N))
site = {rep: operations_between(rep, rep) for rep in representatives}
site_rotations = {rep: [R for R, _ in site[rep]] for rep in representatives}
assert len(representatives) == 2
A_atom, X_atom = representatives


def recover(operations, displacements, force_sets):
    columns, responses = [], []
    for u, f in zip(displacements, force_sets):
        for R, image in operations:
            rotated = np.empty_like(f)
            rotated[..., image, :] = f @ R.T
            columns.append(R @ u)
            responses.append(rotated)
    inverse = np.linalg.pinv(np.array(columns).T, rcond=1e-10)
    return -np.stack(responses, axis=-1) @ inverse


def measured_blocks(atom, displacements):
    runs = [forces(single(atom, u)) for u in displacements]
    return recover(site[atom], displacements, runs)


best_direction = {rep: optimal_directions(site_rotations[rep])
                  for rep in representatives}
for rep in representatives:
    assert len(best_direction[rep]) == 1
    U = orbit_matrix(site_rotations[rep], best_direction[rep])
    assert abs(np.linalg.cond(U) - 1) < 1e-6

# ---------- truncation order and full reconstruction ----------
r = 0.02


def truncation(atom, length, reverse):
    u = length * best_direction[atom]
    if reverse:
        u = np.concatenate([u, -u])
    return np.linalg.norm(measured_blocks(atom, u) - reference[:, atom])


ratios = {}
for label, atom, reverse, expected in (("A, one run", A_atom, False, 4),
                                       ("X, one run", X_atom, False, 2),
                                       ("X, with reversed run", X_atom, True, 4)):
    ratio = truncation(atom, r, reverse) / truncation(atom, r / 2, reverse)
    ratios[label] = ratio
    assert abs(ratio - expected) < 0.15, (label, ratio)


def full_error(length, reverse_X):
    blocks = {}
    for rep in representatives:
        u = length * best_direction[rep]
        if rep == X_atom and reverse_X:
            u = np.concatenate([u, -u])
        blocks[rep] = measured_blocks(rep, u)
    full = np.zeros_like(reference)
    for atom, (rep, R, image) in carrier.items():
        full[image, atom] = R @ blocks[rep] @ R.T
    return np.abs(full - reference).max()


assert full_error(0.002, True) < 1e-6
error_two_runs, error_three_runs = full_error(r, False), full_error(r, True)

# A direction without a c component: the pseudoinverse loses that column.
flat = 1e-3 * np.array([[1., 0, 0], [-1., 0, 0]])
flat_rank = np.linalg.matrix_rank(orbit_matrix(site_rotations[X_atom], flat))
flat_blocks = measured_blocks(X_atom, flat)
assert flat_rank == 2
assert np.abs(flat_blocks - reference[:, X_atom] @ np.diag([1, 1, 0])).max() < 1e-6

# ---------- noise ----------
sigma = 2e-6
e1, e2, e3 = np.array([[1, 1, 0], [1, -1, 0], [0, 0, np.sqrt(2)]]) / np.sqrt(2)


def tilted(eps):
    return r * np.array([e1 + e2 + eps * e3]) / np.sqrt(2 + eps**2)


def predicted_rms(atom, displacements):
    U = orbit_matrix(site_rotations[atom], displacements)
    S_inverse = np.linalg.inv(U @ U.T)
    square = np.zeros(N)
    for R, image in site[atom]:
        fixed = image == np.arange(N)
        square[fixed] += np.trace(R) * np.trace(S_inverse @ R)
    return sigma * np.sqrt(square)


# Unit impulses on each force component propagate the variance exactly.
impulses = np.eye(3 * N).reshape(1, 3 * N, N, 3)
for atom in representatives:
    for eps in (1.0, 0.3):
        response = recover(site[atom], tilted(eps), impulses)
        exact = sigma * np.sqrt(np.sum(response**2, axis=(0, 2, 3)))
        assert np.allclose(exact, predicted_rms(atom, tilted(eps)), rtol=1e-8)

fixers = sum((image == np.arange(N)).astype(int) for _, image in site[X_atom])
coupled = np.linalg.norm(reference[:, X_atom], axis=(1, 2)) > 1e-3
general = int(np.flatnonzero((fixers == 1) & coupled)[0])
block_norm = np.linalg.norm(reference[general, X_atom])

table = []
optimum = predicted_rms(X_atom, tilted(1.0))[general]
for eps in (1.0, 0.5, 0.2, 0.1, 0.05):
    u = tilted(eps)
    U = orbit_matrix(site_rotations[X_atom], u)
    kappa, factor = condition_and_amplification(U)
    expected = predicted_rms(X_atom, u)[general]
    noise = sigma * rng.normal(size=(1, 4000, N, 3))
    errors = recover(site[X_atom], u, noise)[:, general]
    sampled = np.sqrt(np.mean(np.sum(errors**2, axis=(1, 2))))
    assert abs(sampled / expected - 1) < 0.05
    assert np.isclose(expected / optimum, factor)
    low, high = amplification_bounds(kappa)
    assert low * (1 - 1e-8) <= factor <= high * (1 + 1e-8)
    table.append((eps, kappa, low, factor, high, expected, sampled))

# Worst-case relative bound, and a case that attains it.
U = orbit_matrix(site_rotations[X_atom], tilted(0.1))
kappa = np.linalg.cond(U)
for _ in range(200):
    block, noise = rng.normal(size=(3, 3)), rng.normal(size=(3, U.shape[1]))
    relative_error = (np.linalg.norm(noise @ np.linalg.pinv(U))
                      / np.linalg.norm(block))
    relative_noise = np.linalg.norm(noise) / np.linalg.norm(block @ U)
    assert relative_error <= kappa * relative_noise * (1 + 1e-9)
left, _, right = np.linalg.svd(U, full_matrices=False)
block, noise = np.outer([1, 0, 0], left[:, 0]), np.outer([0, 1, 0], right[-1])
attained = (np.linalg.norm(noise @ np.linalg.pinv(U)) / np.linalg.norm(block)
            / (np.linalg.norm(noise) / np.linalg.norm(block @ U)))
assert np.isclose(attained, kappa)

# Noisy blocks keep the site symmetry but break the translational sum rule.
u = tilted(1.0)
noisy = forces(single(X_atom, u[0])) + sigma * rng.normal(size=(N, 3))
noisy_blocks = recover(site[X_atom], u, [noisy])
clean_blocks = measured_blocks(X_atom, u)
for R, image in site[X_atom]:
    assert np.allclose(noisy_blocks[image], R @ noisy_blocks @ R.T, atol=1e-12)
clean_sum = np.linalg.norm(clean_blocks.sum(axis=0))
noisy_sum = np.linalg.norm(noisy_blocks.sum(axis=0))
assert clean_sum < 1e-10 and noisy_sum > 1e-6

# ---------- output ----------
print("POINT GROUPS")
print("three displacements:", ", ".join(needed[3]))
print("two displacements:", ", ".join(needed[2]))
print("one displacement: number of groups =", len(needed[1]))
print("MODEL CRYSTAL AX2")
print(f"a = {a:.1f} bohr, c = {c:.1f} bohr, x = {x:.1f}")
print(f"A-X spring = {k_AX:.2f} hartree/bohr^2")
print(f"X-X spring = {k_XX:.2f} hartree/bohr^2")
print(f"spring cutoff = {cutoff:.1f} bohr")
print("atoms in 2x2x2 supercell =", N)
for label, atom in (("A", A_atom), ("X", X_atom)):
    print(f"{label} site: operations = {len(site[atom])},",
          f"c = {character_norm(site_rotations[atom])},",
          f"displacements = {len(best_direction[atom])}")
print("runs without symmetry, primitive cell =", 3 * len(basis))
print(f"displacement length r = {r:.2f} bohr")
print("TRUNCATION: error at r divided by error at r/2")
for label, ratio in ratios.items():
    print(f"{label}: {ratio:.3f}")
print("largest error of any force constant, hartree/bohr^2")
print(f"two runs: {error_two_runs:.2e}")
print(f"three runs: {error_three_runs:.2e}")
print("DISPLACEMENT OF X ALONG a ONLY")
print("rank of U =", flat_rank)
print(f"true on-site cc constant = {reference[X_atom, X_atom, 2, 2]:.5f}",
      "hartree/bohr^2")
print(f"returned cc constant = {abs(flat_blocks[X_atom, 2, 2]):.5f}",
      "hartree/bohr^2")
print("NOISE, X DISPLACED ALONG e1 + e2 + eps*e3")
print(f"sigma = {sigma:.1e} hartree/bohr")
print("separation of general X neighbour =",
      f"{distance[general, X_atom]:.3f} bohr")
print(f"norm of its true block = {block_norm:.5f} hartree/bohr^2")
print("rms errors below in 1e-4 hartree/bohr^2")
print("eps   kappa   low A   A       high A  predicted sampled")
for eps, kap, low, factor, high, expected, sampled in table:
    print(f"{eps:4.2f} {kap:7.3f} {low:7.3f} {factor:7.3f} {high:7.3f}",
          f"{1e4 * expected:8.3f} {1e4 * sampled:8.3f}")
print(f"relative rms error, eps = 1: {100 * table[0][5] / block_norm:.2f} %")
print(f"relative rms error, eps = 0.05: {100 * table[-1][5] / block_norm:.2f} %")
onsite = predicted_rms(X_atom, tilted(1.0))[X_atom]
print(f"on-site rms error, eps = 1: {1e4 * onsite:.3f} e-4 hartree/bohr^2")
hartree_eV = physical_constants["Hartree energy in eV"][0]
bohr_angstrom = physical_constants["Bohr radius"][0] * 1e10
unit = hartree_eV / bohr_angstrom**2
print(f"general rms error, eps = 1: {optimum * unit:.5f} eV/angstrom^2")
print(f"general rms error, eps = 0.05: {table[-1][5] * unit:.5f} eV/angstrom^2")
print(f"worst-case factor attained, eps = 0.1: {attained:.3f}")
print(f"sum-rule violation, one noisy run: {noisy_sum:.2e} hartree/bohr^2")
print("all assertions hold")
```

Output:

```
POINT GROUPS
three displacements: C1, Ci
two displacements: C2, Cs, C2h
one displacement: number of groups = 27
MODEL CRYSTAL AX2
a = 9.0 bohr, c = 6.0 bohr, x = 0.3
A-X spring = 0.10 hartree/bohr^2
X-X spring = 0.02 hartree/bohr^2
spring cutoff = 5.7 bohr
atoms in 2x2x2 supercell = 48
A site: operations = 8, c = 3, displacements = 1
X site: operations = 4, c = 3, displacements = 1
runs without symmetry, primitive cell = 18
displacement length r = 0.02 bohr
TRUNCATION: error at r divided by error at r/2
A, one run: 4.000
X, one run: 2.000
X, with reversed run: 4.001
largest error of any force constant, hartree/bohr^2
two runs: 5.44e-04
three runs: 2.48e-06
DISPLACEMENT OF X ALONG a ONLY
rank of U = 2
true on-site cc constant = 0.16418 hartree/bohr^2
returned cc constant = 0.00000 hartree/bohr^2
NOISE, X DISPLACED ALONG e1 + e2 + eps*e3
sigma = 2.0e-06 hartree/bohr
separation of general X neighbour = 5.483 bohr
norm of its true block = 0.02000 hartree/bohr^2
rms errors below in 1e-4 hartree/bohr^2
eps   kappa   low A   A       high A  predicted sampled
1.00   1.000   1.000   1.000   1.000    2.598    2.607
0.50   2.000   1.167   1.225   1.225    3.182    3.146
0.20   5.000   2.067   2.474   2.474    6.427    6.387
0.10  10.000   3.700   4.773   4.773   12.400   12.507
0.05  20.000   7.017   9.458   9.458   24.571   24.737
relative rms error, eps = 1: 1.30 %
relative rms error, eps = 0.05: 12.29 %
on-site rms error, eps = 1: 3.000 e-4 hartree/bohr^2
general rms error, eps = 1: 0.02525 eV/angstrom^2
general rms error, eps = 0.05: 0.23877 eV/angstrom^2
worst-case factor attained, eps = 0.1: 10.000
sum-rule violation, one noisy run: 1.65e-03 hartree/bohr^2
all assertions hold
```
